# The van Roosbroeck-Shockley relation and the radiative coefficient of GaAs

A rate-equation model of a light-emitting diode or a solar cell needs the coefficient $B$ in the radiative term $R=Bn_en_h$, and the modeller with an absorption spectrum $\alpha(\omega)$ and a refractive index $n(\omega)$ in hand must decide whether these suffice, and in what form: phase index or group index, absorption with or without stimulated emission, free-carrier band edge or Coulomb-enhanced edge. For a weakly absorbing medium in equilibrium or quasi-equilibrium, the index and an absorption spectrum taken in the same state of excitation fix the emission rate $R$ once the temperature and the quasi-Fermi splitting are given. The coefficient $B$ also needs the carrier densities; it is a constant, with the intrinsic density $n_i$ sufficient to find it, only for carriers that are non-degenerate and too dilute to screen the electron-hole attraction. The index is the phase index, the absorption is the net interband coefficient, and for rough GaAs parameters the treatment of the edge changes $B$ several-fold.

The algebra is in atomic units ($\hbar=m=e=1$, $c=1/\alpha_{\rm fs}$), with Gaussian fields and $k_B=1$. The medium is isotropic, non-magnetic and weakly absorbing: in the complex index $n+i\kappa$, $\kappa\ll n$. Carrier densities are $n_e$ and $n_h$.

In a periodic box of volume $V$ each wavevector occupies $(2\pi)^3/V$ and has two polarisations, so the modes per volume number $2\cdot4\pi k^2dk/(2\pi)^3=k^2dk/\pi^2$. With $ck=n\omega$, $dk/d\omega=n_g/c$, where $n_g=d(n\omega)/d\omega$ is the group index and $v_g=c/n_g$ the group velocity. Hence

$$D(\omega)=\frac{n^2n_g\,\omega^2}{\pi^2c^3}.$$

The field per photon differs from its vacuum value, because part of the quantum's energy sits in the polarisation. Let the background dielectric response, due to transitions far from the edge, be a set of lossless Lorentz oscillators $P_j$ driven by the macroscopic field (no local-field factor). For one standing wave whose spatial profile has mean square one, the Lagrangian is

$$\frac LV=\frac1{8\pi}\Big(\frac{\dot A^2}{c^2}-k^2A^2\Big)+\sum_j\frac{\dot P_j^2-\omega_j^2P_j^2}{2\chi_j}+\sum_j\frac{\dot P_jA}{c}.$$

Varying $P_j$ gives $\ddot P_j+\omega_j^2P_j=-\chi_j\dot A/c=\chi_jE$, so $\varepsilon=n^2=1+\sum_j\omega_{pj}^2/(\omega_j^2-\omega^2)$ with $\omega_{pj}^2=4\pi\chi_j$. The coordinates $q_0=A\sqrt{V/4\pi c^2}$ and $q_j=P_j\sqrt{V/\chi_j}$ have unit mass and coupling $\omega_{pj}\dot q_jq_0$, so $p_j=\dot q_j+\omega_{pj}q_0$ and $H=\tfrac12p_0^2+\tfrac12c^2k^2q_0^2+\tfrac12\sum_j[(p_j-\omega_{pj}q_0)^2+\omega_j^2q_j^2]$. The exchange $Q_j=p_j/\omega_j$, $\Pi_j=-\omega_jq_j$ is canonical, since $[Q_j,\Pi_j]=-[p_j,q_j]=i$, and it moves the coupling into the potential:

$$H=\tfrac12p_0^2+\tfrac12\sum_j\Pi_j^2+\tfrac12c^2k^2q_0^2+\tfrac12\sum_j(\omega_jQ_j-\omega_{pj}q_0)^2 .$$

The potential matrix has $K_{00}=c^2k^2+\sum_j\omega_{pj}^2$, $K_{0j}=-\omega_j\omega_{pj}$, $K_{jj}=\omega_j^2$. For an eigenvector $v$ with eigenvalue $\omega^2$, row $j$ gives $v_j=\omega_j\omega_{pj}v_0/(\omega_j^2-\omega^2)$, and row 0 then gives $c^2k^2=\omega^2+\sum_j\omega_{pj}^2[\omega_j^2/(\omega_j^2-\omega^2)-1]=\omega^2\varepsilon$, the assumed dispersion. The wavevector appears in $K_{00}$ alone, so the Hellmann-Feynman theorem gives the photon weight of the normalised mode:

$$v_0^2=\frac{d(\omega^2)}{d(c^2k^2)}=\frac{\omega}{ck}\,\frac1c\frac{d\omega}{dk}=\frac1{n\,n_g}.$$

The mode contributes $v_0(a+a^\dagger)/\sqrt{2\omega}$ to $q_0$, so $A=A_0(a+a^\dagger)$ with $A_0=c\sqrt{2\pi/(\omega nn_gV)}$. The profiles $\sqrt2\cos\mathbf{k\cdot r}$ and $\sqrt2\sin\mathbf{k\cdot r}$, with $a_c=(a_++a_-)/\sqrt2$ and $a_s=i(a_+-a_-)/\sqrt2$, combine to $a_+e^{i\mathbf{k\cdot r}}+a_-e^{-i\mathbf{k\cdot r}}$, so running waves have the same $A_0$. In the program's three-oscillator medium at 1.5 eV, $n=3.727$ and $n_g=4.248$, and the diagonalised weight 0.06316 equals $1/(3.727\times4.248)$. A box count of modes over a frequency window matches $D(\omega)$ and is 1.146 times the count from $n^3$ in place of $n^2n_g$.

An electron has charge $-1$, and $(\mathbf p+\mathbf A/c)^2/2$ contains $\mathbf A\cdot\mathbf p/c$. The photon wavevector is neglected on the scale of the electronic ones, so the $A^2$ term causes no electronic transition. Let $\mathcal P^\dagger$ be the part of the total $\mathbf e\cdot\mathbf p$ that lifts one electron from the valence to the conduction bands. The energy-conserving coupling is $g(a\mathcal P^\dagger+a^\dagger\mathcal P)$ with $g^2=A_0^2/c^2=2\pi/(\omega nn_gV)$. With many-electron eigenstates $|i\rangle$, $|f\rangle$ and their probabilities $w_i$, $w_f$, define line strengths per volume

$$S_{\rm abs}=\frac1V\sum_{if}w_i|\langle f|\mathcal P^\dagger|i\rangle|^2\delta(E_f-E_i-\omega),\qquad S_{\rm em}=\frac1V\sum_{if}w_f|\langle f|\mathcal P^\dagger|i\rangle|^2\delta(E_f-E_i-\omega).$$

Since $|\langle N-1|a|N\rangle|^2=N$ and $|\langle N+1|a^\dagger|N\rangle|^2=N+1$, the golden rule gives for the occupation of one mode

$$\frac{dN}{dt}=-2\pi g^2V\big[NS_{\rm abs}-(N+1)S_{\rm em}\big].$$

The part proportional to $N$ is the net loss rate of a beam, $\Gamma=4\pi^2(S_{\rm abs}-S_{\rm em})/(\omega nn_g)$. It is tied to the measured spatial coefficient by $ck=\omega(n+i\kappa)$. At real $\omega$, ${\rm Im}\,k=\omega\kappa/c$ and the intensity falls with $\alpha=2\omega\kappa/c$. At real $k$, put $\omega\to\omega-i\Gamma/2$; to first order in $\kappa$, with $n$ and $\kappa$ smooth on the scale of $\Gamma$, the imaginary part requires $\omega\kappa-n_g\Gamma/2=0$, so $\Gamma=\alpha c/n_g$. Therefore

$$\alpha=\frac{4\pi^2}{nc\,\omega}\,(S_{\rm abs}-S_{\rm em}).$$

The part independent of $N$ is spontaneous emission. Multiplying the rate per mode by the modes per volume,

$$r(\omega)=D\cdot\frac{4\pi^2S_{\rm em}}{\omega nn_g}=\frac{4n\omega}{c^3}\,S_{\rm em}.$$

The group index has cancelled twice: a slow mode is more densely packed in frequency and lingers longer per unit length, both by $n_g$, and its squared field per quantum is smaller by $1/n_g$. A single filled upper and empty lower state decays at $A=4n\omega M^2/c^3$, with $M^2$ the average of $|\mathbf e\cdot\mathbf p|^2$ over polarisation. The prefactor can be traced to classical radiation. A unit charge oscillating along $x$ has $|p_{10}|^2=\omega_0/2$, $M^2=\omega_0/6$, and $A=2n\omega_0^2/3c^3$. Classically the far field is $E=\omega_0^2x_0\sin\theta/(c^2r)$ with $B=nE$, the mean flux is $cnE^2/8\pi$, the integral of $\sin^2\theta$ over the sphere is $8\pi/3$, and the power $n\omega_0^4x_0^2/3c^3$ divided by the energy $\omega_0^2x_0^2/2$ is the same rate. The program tests this, the oscillator sum rule for $\varepsilon_2=nc\alpha/\omega$, the box sum for $A$ and the relation $\Gamma=\alpha c/n_g$.

It remains to relate $S_{\rm em}$ to $S_{\rm abs}$. Assume that the electronic Hamiltonian, interactions included, conserves the numbers $\hat N_c$ and $\hat N_v$ of conduction and valence electrons separately, and that carriers thermalise within the bands much faster than they recombine. Then $w\propto\exp[-(E-\mu_cN_c-\mu_vN_v)/T]$. Each line has $E_f-E_i=\omega$, with $N_c$ raised by one and $N_v$ lowered by one, so with $\Delta\mu=\mu_c-\mu_v$

$$\frac{w_f}{w_i}=e^{-(\omega-\Delta\mu)/T},\qquad S_{\rm abs}-S_{\rm em}=S_{\rm em}\big[e^{(\omega-\Delta\mu)/T}-1\big].$$

Substituting $S_{\rm abs}-S_{\rm em}=nc\omega\alpha/4\pi^2$ into $r$ and using $(4n\omega/c^3)(nc\omega/4\pi^2)=n^2\omega^2/\pi^2c^2$,

$$R=\int d\omega\;\frac{n^2\omega^2\,\alpha(\omega)}{\pi^2c^2\,\big[e^{(\omega-\Delta\mu)/T}-1\big]} .$$

At $\Delta\mu=0$ this is the van Roosbroeck-Shockley rate $R_0$. There the weight depends on the total electron number, and separate conservation is not needed. The integrand is $D\times$ Bose occupation $\times\,\alpha c/n_g$: the rate at which black-body photons in the medium are lost, which spontaneous emission must replace. The matrix elements, never evaluated, are carried by $\alpha$.

The derivation fixes four conditions of use. First, $\alpha$ is the net coefficient in the same state of excitation. Using $S_{\rm abs}$ alone with the Bose factor multiplies each line by $1/(1-e^{-(\omega-\Delta\mu)/T})$, which is close to one when $\omega-\Delta\mu\gg T$ and negative when $\omega<\Delta\mu$. In that inverted range the true $\alpha$ is negative (gain), the denominator is negative, and $r$ stays positive. For an interacting cluster of three conduction and three valence orbitals, the program finds that the net form reproduces the emission from an operator trace at $\Delta\mu=0$, 0.8 and 2.1 eV, while the bare form gives 1.0031, 1.0530 and $-0.5409$ times it; with the random non-thermal populations it tries, the net form fails too. Second, $\alpha$ is the interband part. Free-carrier absorption leaves $N_c$ unchanged, so the same argument pairs it with a Bose factor without $\Delta\mu$, and it recombines nothing. Third, the golden rule per mode needs a photon width $\Gamma$ small compared with $T$ and with the scale on which $n$ and $\kappa$ vary, which $\kappa\ll n$ alone does not ensure. The final rate survives a larger width: at fixed real frequency the sum over transverse wavevectors of the damped field is proportional to ${\rm Re}\,q=n\omega/c$, with $q=(n+i\kappa)\omega/c$, whatever the width. Fourth, $R$ is the internal rate: if a fraction $\eta_r$ of the photons is reabsorbed and regenerates pairs, the carriers decay radiatively at $(1-\eta_r)R$, with $\eta_r$ set by the geometry, the refractive index, the absorption and emission spectra and any parasitic absorption.

For independent electrons a vertical pair of states with $E_c-E_v=\omega$ contributes $f_v(1-f_c)$ to absorption and $f_c(1-f_v)$ to emission. Since $(1-f)/f=e^{(E-\mu)/T}$, their ratio is $e^{(E_c-\mu_c)/T}e^{-(E_v-\mu_v)/T}=e^{(\omega-\Delta\mu)/T}$, and their difference is $f_v-f_c$.

When independent carriers are non-degenerate, $f_v-f_c\to1$, so $\alpha$ does not depend on $\Delta\mu$, and $\omega-\Delta\mu\gg T$ removes the $-1$; thus $R=R_0e^{\Delta\mu/T}$. Put the valence top at zero. For a parabolic band, $2\int d^3k\,(2\pi)^{-3}e^{-k^2/2mT}=2(mT/2\pi)^{3/2}$, so $n_e=N_ce^{-(E_g-\mu_c)/T}$ and $n_h=N_ve^{-\mu_v/T}$ with

$$N_c=2\Big(\frac{m_eT}{2\pi}\Big)^{3/2},\qquad N_v=2\Big(\frac{T}{2\pi}\Big)^{3/2}\big(m_{hh}^{3/2}+m_{lh}^{3/2}\big).$$

The product is $n_en_h=n_i^2e^{\Delta\mu/T}$ with $n_i^2=N_cN_ve^{-E_g/T}$. Eliminating $e^{\Delta\mu/T}$ gives $R=Bn_en_h$ with $B=R_0/n_i^2$, and the excess over equilibrium is $B(n_en_h-n_i^2)$.

To evaluate $B$ without a measured spectrum, $\alpha$ must be modelled. GaAs has a direct zincblende edge: an $S$-like conduction state and $X,Y,Z$-like valence states, with $\langle S|p_x|X\rangle=P$, equal for the three axes and zero for mixed ones, and $E_P=2|P|^2$. Spin-orbit coupling leaves a $j=3/2$ quartet on top; the split-off doublet is taken to lie many $T$ lower and is dropped. In the spherical approximation the quartet Hamiltonian is built from $k^2$ and $(\mathbf{J\cdot k})^2$, so its eigenstates have definite $J$ along $\mathbf k$. With $z\parallel\mathbf k$, applying $J_-$ to the top state gives

$$|\tfrac32\rangle=-\tfrac{X+iY}{\sqrt2}\uparrow,\qquad |\tfrac12\rangle=-\tfrac{X+iY}{\sqrt6}\downarrow+\sqrt{\tfrac23}Z\uparrow,$$

$$|{-\tfrac12}\rangle=\tfrac{X-iY}{\sqrt6}\uparrow+\sqrt{\tfrac23}Z\downarrow,\qquad |{-\tfrac32}\rangle=\tfrac{X-iY}{\sqrt2}\downarrow .$$

The momentum conserves spin, so $S\uparrow$ sees the $\uparrow$ parts. In units of $|P|^2$, polarisation $x$ gives $1/2$ for the $\pm\frac32$ (heavy) doublet and $1/6$ for the $\pm\frac12$ (light) doublet; polarisation $z$ gives $0$ and $2/3$. Each $\uparrow$ part contains either $X,Y$ or $Z$, so at angle $\theta$ between $\mathbf e$ and $\mathbf k$ there is no cross term and the weights enter with $\sin^2\theta$ and $\cos^2\theta$, whose averages are $2/3$ and $1/3$. The heavy doublet gets $\frac23\cdot\frac12=\frac13$ and the light one $\frac23\cdot\frac16+\frac13\cdot\frac23=\frac13$; $S\downarrow$ gives the same. Hence $M^2=|P|^2/3=E_P/6$ per conduction spin and hole band, used at its $k\to0$ value.

For hole band $j$ with $1/\mu_j=1/m_e+1/m_j$, $\omega=E_g+k^2/2\mu_j$ and $dk/d\omega=\mu_j/k$. The factor 2 counts conduction spin, the doublet being already summed in $M^2$:

$$\rho_j=\frac{k^2}{\pi^2}\frac{dk}{d\omega}=\frac{\mu_jk}{\pi^2}=\frac{(2\mu_j)^{3/2}}{2\pi^2}\sqrt{\omega-E_g},\qquad \alpha=\frac{4\pi^2M^2}{nc\omega}\sum_j\rho_j\,(f_v-f_c).$$

Insert this in $R_0$ with constant $n$, $f_v-f_c=1$, the Boltzmann factor and $E=\omega-E_g$. The integrand is $(4n\omega M^2/c^3)\rho_je^{-\omega/T}$. With $\int\sqrt E\,e^{-E/T}dE=\frac{\sqrt\pi}2T^{3/2}$ and $\int E^{3/2}e^{-E/T}dE=\frac{3\sqrt\pi}4T^{5/2}$, the factor $\omega$ averages to $E_g+\frac32T$, and $(2\mu_jT)^{3/2}\sqrt\pi/4\pi^2=2(\mu_jT/2\pi)^{3/2}$. So $R_0=\bar A\sum_j2(\mu_jT/2\pi)^{3/2}e^{-E_g/T}$ with $\bar A=4nM^2(E_g+\frac32T)/c^3$. Dividing by $n_i^2$, which contains $4(T/2\pi)^3e^{-E_g/T}$,

$$B=\bar A\cdot\frac12\Big(\frac{2\pi}{T}\Big)^{3/2}\cdot\frac{\mu_{hh}^{3/2}+\mu_{lh}^{3/2}}{m_e^{3/2}\big(m_{hh}^{3/2}+m_{lh}^{3/2}\big)} .$$

The exponential of the gap cancels. For free pairs $B$ is a pair decay rate times a volume: an electron needs a hole at the same $\mathbf k$, and the chance of a match falls as the inverse of the thermal volume in $k$-space, hence $T^{-3/2}$.

The inputs for GaAs are rough recalled sizes, neither computed nor precise: $E_g\approx1.4$ eV, $E_P\approx26$ eV, $m_e\approx0.07$, $m_{hh}\approx0.5$, $m_{lh}\approx0.08$, $n\approx3.6$, static $\varepsilon_s\approx13$. The digits below track the arithmetic; the physical content is one figure. At 300 K, $T=0.02585$ eV. Then $M^2=26/6=4.333$ eV, $\mu_{hh}=0.07\times0.5/0.57=0.0614$, $\mu_{lh}=0.07\times0.08/0.15=0.03733$, and with units restored by $1/c^3\to\alpha_{\rm fs}/mc^2$,

$$\hbar\bar A=4\times3.6\times(1.4+1.5\times0.02585)\times4.333\ {\rm eV}^2\times\frac{\alpha_{\rm fs}}{mc^2}=1.282\times10^{-6}\ {\rm eV},$$

that is $1/\bar A=0.5134$ ns. The volume $\frac12(2\pi/T)^{3/2}$ is $3.985\times10^4$ Å$^3$ and the mass factor is 3.219, so

$$\hbar B=1.282\times10^{-6}\times3.985\times10^4\times3.219=0.1645\ {\rm eV\,Å^3},$$

$$B=\frac{3.985\times10^4\times3.219\times10^{-24}\ {\rm cm^3}}{0.5134\times10^{-9}\ {\rm s}}=2.5\times10^{-10}\ {\rm cm^3/s}.$$

With $N_c=4.647\times10^{-7}$ Å$^{-3}$ and $N_v=9.44\times10^{-6}$ Å$^{-3}$, $n_i=3.644\times10^{-18}$ Å$^{-3}$, and $\hbar R_0=0.1645\times(3.644\times10^{-18})^2=2.184\times10^{-36}$ eV/Å$^3$, or $3.3\times10^3$ cm$^{-3}$s$^{-1}$. This last number varies with the gap mainly as $e^{-E_g/T}$ and inherits the roughness of the gap exponentially; $B$ does not. The heavy and light parts of $\hbar B$ are 0.1116 and 0.0529 eV Å$^3$, in the ratio $(\mu_{hh}/\mu_{lh})^{3/2}$. At fixed gap, halving the temperature multiplies the free-pair $B$ by $2^{3/2}(E_g+\frac34T)/(E_g+\frac32T)=2.79$. The program confirms $n_i$, $R_0$, the total $B$ and its value at half the temperature against Fermi integrals in $k$-space. At $n_e=n_h=3\times10^{-6}$ Å$^{-3}$, well above $N_c$, it finds $\Delta\mu-E_g=0.076$ eV and gain, $\alpha=-8.3\times10^{-6}$ Å$^{-1}$ at $E_g+T$. The frequency integral still equals the $k$-space rate, but $R/n_en_h$ is 0.645 of the non-degenerate $B$: the relation survives degeneracy, the constancy of $B$ does not.

The free-pair $\alpha$ omits the attraction of electron and hole. The general relation holds with it, so the correction enters through $\alpha$, here in the Elliott model: dilute limit, screening by $\varepsilon_s$ alone, the two hole bands decoupled, $M^2$ constant and direction-averaged. A pair state of zero total momentum is $\sum_{\mathbf k}\tilde\varphi(\mathbf k)|\mathbf k\rangle$ with $\sum|\tilde\varphi|^2=1$. Its amplitude from the ground state is $M\sum\tilde\varphi=M\sqrt V\varphi(0)$, where $\varphi(\mathbf r)=V^{-1/2}\sum\tilde\varphi\,e^{i\mathbf{k\cdot r}}$, so each line strength carries $V|\varphi(0)|^2$, which is one for a plane wave. With length $a=\varepsilon_s/\mu$ and energy ${\rm Ry}=\mu/2\varepsilon_s^2=1/2\mu a^2$, the relative Hamiltonian is $-\nabla^2-2/r$. Waves with $l>0$ vanish at the origin; for $s$ waves $\varphi=u/(r\sqrt{4\pi})$, $|\varphi(0)|^2=u'(0)^2/4\pi$ and $u''+(k^2+2/r)u=0$ with $E=k^2$.

The function $F=u/r$ obeys $rF''+2F'+(k^2r+2)F=0$. Try $F=\int_{-1}^1w(t)e^{ikrt}dt$. The equation becomes $\int w\,[k^2r(1-t^2)+2ikt+2]e^{ikrt}dt=0$. Writing $k^2re^{ikrt}=-ik\,\partial_te^{ikrt}$ and integrating by parts turns the first term into $ik[(1-t^2)w'-2tw]$; the end terms vanish for bounded $w$. The terms in $t$ cancel, leaving $w'/w=2i\eta/(1-t^2)$ with $\eta=1/k$, so $w=(1+t)^{i\eta}(1-t)^{-i\eta}$. At the origin, $t=2s-1$ gives a beta function, and the reflection formula evaluates it:

$$u'(0)=F(0)=2\,\Gamma(1+i\eta)\Gamma(1-i\eta)=2|\Gamma(1+i\eta)|^2=\frac{2\pi\eta}{\sinh\pi\eta}.$$

For large $r$, deform the path into the lines $t=\pm1+iy$, $y>0$, where $e^{ikrt}$ decays as $e^{-kry}$. Near $t=1$, $1-t=ye^{-i\pi/2}$ and $(1-t)^{-i\eta}=y^{-i\eta}e^{-\pi\eta/2}$, while $|2^{i\eta}|=1$; since $\int_0^\infty y^{-i\eta}e^{-kry}dy=\Gamma(1-i\eta)(kr)^{-1+i\eta}$, this end has modulus $e^{-\pi\eta/2}|\Gamma(1+i\eta)|/kr$. Because $w(-t)=w(t)^*$, $F$ is real and the other end is the complex conjugate. So $u$ oscillates with amplitude $2e^{-\pi\eta/2}|\Gamma|/k$, and slope over amplitude is $k|\Gamma|e^{\pi\eta/2}$, against $k$ for the free wave $\sin kr$. In a large sphere the amplitude fixes the normalisation and the level spacing in $k$ tends to the free one, so $\rho_j$ is multiplied by the squared ratio,

$$S(E)=\frac{\pi\eta\,e^{\pi\eta}}{\sinh\pi\eta}=\frac{x}{1-e^{-x}},\qquad x=2\pi\sqrt{{\rm Ry}/E}.$$

For $E\gg{\rm Ry}$, $S\to1$; for $E\to0$, $\sqrt E\,S\to2\pi\sqrt{\rm Ry}$ and the continuum part of the absorption starts at a finite value.

For the bound levels $E_\nu=-1/\nu^2$, multiply $u''=(U-E)u$, $U=-2/r$, by $u'$ and integrate: the left side is $-u'(0)^2/2$, the right side after parts is $-\langle U'\rangle/2$, so $u'(0)^2=2\langle r^{-2}\rangle$. Hellmann-Feynman applied to the term $l(l+1)/r^2$, with $\nu=\nu_r+l+1$, gives $(2l+1)\langle r^{-2}\rangle=2/\nu^3$. At $l=0$, $u'(0)^2=4/\nu^3$ and $|\varphi_\nu(0)|^2=1/\pi a^3\nu^3$. The emission from these lines is also proportional to $e^{\Delta\mu/T}$, hence to the product of free densities, and belongs in $B$ in the dilute limit. Per spin the free sum $\sum|\varphi(0)|^2\omega e^{-E/T}$ is $(\mu T/2\pi)^{3/2}(E_g+\frac32T)$, with $(\mu T/2\pi)^{3/2}a^3=(T/4\pi{\rm Ry})^{3/2}$ and $(4\pi)^{3/2}/\pi=8\sqrt\pi$. Each band's part of $B$ is thus multiplied by $F_c+F_b$:

$$F_c=\frac{\int\sqrt E\,S\,(E_g+E)\,e^{-E/T}dE}{\frac{\sqrt\pi}2T^{3/2}(E_g+\frac32T)},\qquad F_b=8\sqrt\pi\Big(\frac{\rm Ry}T\Big)^{3/2}\sum_\nu\frac{e^{{\rm Ry}/\nu^2T}}{\nu^3}\,\frac{E_g-{\rm Ry}/\nu^2}{E_g+\frac32T}.$$

For heavy holes ${\rm Ry}=0.004943$ eV, $a=112$ Å, $T/{\rm Ry}=5.23$, $F_c=3.299$, $F_b=1.633$; for light holes ${\rm Ry}=0.003006$ eV, $a=184$ Å, $T/{\rm Ry}=8.60$, $F_c=2.707$, $F_b=0.726$. The continuum factors are large although $T$ is several Ry, because $S>x$ and $x=2\pi\sqrt{{\rm Ry}/E}$ exceeds 2 at $E=T$ for both bands. A grid diagonalisation of the radial problem gives totals 4.932 and 3.434, within the asserted $10^{-3}$ relative to $F_c+F_b$. Then

$$\hbar B_{\rm cont}=0.1116\times3.299+0.0529\times2.707=0.511\ {\rm eV\,Å^3},$$

$$\hbar B_{\rm all}=0.1116\times4.932+0.0529\times3.434=0.732\ {\rm eV\,Å^3},$$

that is $7.8\times10^{-10}$ and $1.1\times10^{-9}$ cm$^3$/s. The absorption at $E_g+T$ rises from $4.55\times10^{-5}$ to $1.26\times10^{-4}$ Å$^{-1}$ and is $1.18\times10^{-4}$ Å$^{-1}$ at the edge; at $E_g+T$, $\kappa/n=0.024$. Although this is small, the photon width $\alpha c/n_g$ is about 0.06 eV or more, above $T$, so the continuum rate rests on the wavevector sum at fixed frequency and not on sharp modes. The bound lines are sharp in this model, so their part of $B$ holds only if broadening keeps $\kappa\ll n$ at the lines, which is assumed and not checked.

Free pairs thus give $B$ of a few $10^{-10}$ cm$^3$/s, while the dilute Elliott model gives roughly $10^{-9}$ cm$^3$/s, about three times the free value from the continuum alone and about four and a half times with the bound lines. The measured absorption of pure GaAs just above the edge is roughly $10^{-4}$ Å$^{-1}$, the size of the Coulomb-enhanced edge value, so such a spectrum inserted in the integral yields an enhanced value. That value applies where the spectrum does, in the dilute limit. For equal non-degenerate densities the Debye wavevector obeys $q_D^2=8\pi n_e/\varepsilon_sT$; with $1/\varepsilon_s=2\,{\rm Ry}\,a$ this reads $(q_Da)^2=16\pi n_ea^3\,{\rm Ry}/T\approx10\,n_ea^3$ for the heavy-hole pair, so an attraction unscreened over the length $a$ needs $n_ea^3$ well below 0.1. At $3\times10^{-6}$ Å$^{-3}$, $n_ea^3=3\times10^{-6}\times112^3\approx4$ for the heavy-hole pair, outside the Elliott regime; screening by the carriers is not computed here, and at such densities $\alpha$ must be taken at the doping and injection of the device.

## What the check program prints

The listing of the program is left out; the values it computed are these.

```
test medium frequency: 1.5 eV
test medium n: 3.727
test medium ng: 4.248
photon weight of mode, equals 1/(n ng): 0.06316
box mode count / (n^2 ng formula): 1
box mode count / (n^3 formula): 1.146
box golden-rule sum / (4 n w): 1
photon decay rate / (alpha c/ng): 1
A / Larmor damping: 1
cluster dmu=0.0 eV: net ratio 1.000000, bare ratio 1.0031
cluster dmu=0.8 eV: net ratio 1.000000, bare ratio 1.0530
cluster dmu=2.1 eV: net ratio 1.000000, bare ratio -0.5409
weights hh, lh, so averaged over k directions: [0.333333 0.333333 0.333333]
rough inputs: Eg=1.4 eV, EP=26 eV, n=3.6, eps_s=13
rough masses: me=0.07, mhh=0.5, mlh=0.08; T=300 K
kT: 0.02585 eV
M2: 4.333 eV
mu_hh: 0.0614
mu_lh: 0.03733
Nc: 4.647e-07 A^-3
Nv: 9.44e-06 A^-3
ni: 3.644e-18 A^-3
intrinsic Fermi level above valence top: 0.7389 eV
hbar A at Eg+3kT/2: 1.282e-06 eV
1/A: 0.5134 ns
(2 pi/T)^1.5 / 2 with electron mass: 3.985e+04 A^3
mass factor: 3.219
alpha free at Eg+kT: 4.553e-05 1/A
hbar R0 = 2.184e-36 eV/A^3; R0 = 3319 cm^-3 s^-1
hbar B hh, lh parts: 0.1116, 0.0529 eV A^3
free pairs: hbar B = 0.1645 eV A^3; B = 2.499e-10 cm^3/s
B(150 K)/B(300 K): 2.79
degenerate case n = p: 3e-06 A^-3
dmu - Eg: 0.076 eV
alpha at Eg+kT (gain): -8.265e-06 1/A
R/(n p B) degenerate: 0.6453
hh: Ry=0.004943 eV, a=112 A, kT/Ry=5.23
hh: factor continuum 3.299, bound 1.633, grid total 4.932
lh: Ry=0.003006 eV, a=184.3 A, kT/Ry=8.601
lh: factor continuum 2.707, bound 0.7259, grid total 3.434
alpha Coulomb at edge: 0.0001184 1/A
alpha Coulomb at Eg+kT: 0.0001262 1/A
kappa/n at Eg+kT: 0.02426
with continuum Coulomb: hbar B = 0.5113 eV A^3; B = 7.769e-10 cm^3/s
with bound lines too: hbar B = 0.732 eV A^3; B = 1.112e-09 cm^3/s
checks complete
```
